# Two halo barriers in a long transistor: doubling of subthreshold current: verification in Python

```python
"""Subthreshold current of a long n-channel transistor with two halo barriers.
Result under test: I = q W t D ni (1-exp(-Vd/VT)) / R, R = int exp(-u/VT) dx.
If drain bias multiplies the drain-half resistance by rho, the prefactor rises
by 2/(1+rho), which tends to 2. In deep subthreshold the
equivalent gate-voltage shift is m VT ln(2/(1+rho)), m = 1/(VT dlnI/dVg).
This is not the shift of a constant-current threshold: there the middle is
inverted, drain bias moves the source barrier too, and the ratio can exceed 2.
The device numbers belong to a one-dimensional potential model. Solving
Poisson's equation in two dimensions for the same doping and 50 nm junctions
gives a ratio of about 1.75 and a shift of about 18 mV.
u: surface potential (V), electron density ni exp(u/VT) at equilibrium;
VT: thermal voltage; Vd, Vg: drain and gate voltage, Vg counted from alignment
of the gate Fermi level with the intrinsic level; lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
T = 300.0
VT = sc.k * T / q
# Rough typical values for a long device in a 1.2 V bulk-silicon process
L, w, lam, tox = 500.0, 50.0, 15.0, 2.0
N_mid, N_halo, N_contact, ni = 2e17, 2e18, 1e20, 1e10   # cm^-3
Vg, Vhigh, Vlow = 0.50, 1.20, 0.05
mobility = 200.0                                     # cm2/Vs
eps_si, eps_ox = 11.7 * sc.epsilon_0, 3.9 * sc.epsilon_0
Cox = eps_ox / (tox * 1e-9)
u_contact = VT * np.log(N_contact / ni)
h = 0.025
x = np.linspace(0, L, int(round(L / h)) + 1)
half = len(x) // 2
in_source = x <= w
in_drain = x >= L - w
in_halo = in_source | in_drain


def local_gate(N, gate):
    """Local potential, body coefficient, root of band bending."""
    phi = VT * np.log(N / ni)
    gamma = np.sqrt(2 * q * eps_si * N * 1e6) / Cox
    s = (-gamma + np.sqrt(gamma**2 + 4 * (gate + phi))) / 2
    return s**2 - phi, gamma, s


def potential(Vd, gate=Vg, decay=lam, mask=in_halo):
    """Solve decay^2 u'' = u - u_local with fixed contact potentials."""
    target = np.where(mask, local_gate(N_halo, gate)[0],
                      local_gate(N_mid, gate)[0])
    c = np.broadcast_to(np.asarray(decay, float)**2 / h**2, x.shape)
    bands = np.zeros((3, len(x)))
    bands[0, 2:] = -c[1:-1]
    bands[1] = 1 + 2 * c
    bands[2, :-2] = -c[1:-1]
    bands[1, 0] = bands[1, -1] = 1
    rhs = target.copy()
    rhs[0], rhs[-1] = u_contact, u_contact + Vd
    return solve_banded((1, 1), bands, rhs)


def resistance(u, weight=1.0):
    return trapezoid(weight * np.exp(-u / VT), x)


def continuity_flux(u, Vd):
    """Flux/(D ni) from the discretized drift-diffusion equation for density."""
    a = np.diff(u) / VT
    left, right = 1 + a / 2, 1 - a / 2
    bands = np.zeros((3, len(u)))
    bands[1, 0] = bands[1, -1] = 1
    bands[1, 1:-1] = left[1:] + right[:-1]
    bands[0, 2:] = -right[1:]
    bands[2, :-2] = -left[:-1]
    rhs = np.zeros(len(u))
    rhs[0], rhs[-1] = np.exp(u[0] / VT), np.exp((u[-1] - Vd) / VT)
    n = solve_banded((1, 1), bands, rhs)
    k = np.argmin(u[:half])
    return (left[k] * n[k] - right[k] * n[k + 1]) / h


def prefactor_ratio(decay=lam, mask=in_halo, weight=1.0):
    return (resistance(potential(0, Vg, decay, mask), weight)
            / resistance(potential(Vhigh, Vg, decay, mask), weight))


# Current law against direct solution of the continuity equation
u0, ulow, u1 = potential(0), potential(Vlow), potential(Vhigh)
flux_errors = []
for u, Vd in ((ulow, Vlow), (u1, Vhigh)):
    formula = -np.expm1(-Vd / VT) / resistance(u)
    flux_errors.append(abs(continuity_flux(u, Vd) / formula - 1))
assert max(flux_errors) < 5e-3    # second-order grid error

# Ideal high barriers: remove one and solve for the density again
barrier_S = -0.3 * np.exp(-(x - 60)**2 / (2 * 10**2))
barrier_D = barrier_S[::-1]
ideal_ratio = (continuity_flux(barrier_S, Vhigh)
               / continuity_flux(barrier_S + barrier_D, Vhigh))
assert abs(ideal_ratio - 2) < 0.01

# Series halves of the model device
RS0, RD0 = [trapezoid(np.exp(-u0[s] / VT), x[s])
            for s in (slice(0, half + 1), slice(half, None))]
RS1, RD1 = [trapezoid(np.exp(-u1[s] / VT), x[s])
            for s in (slice(0, half + 1), slice(half, None))]
assert abs(RS0 / RD0 - 1) < 1e-6
assert abs(RS1 / RS0 - 1) < 1e-3
rho = RD1 / RD0
ratio = resistance(u0) / resistance(u1)
assert abs(ratio - 2 / (1 + rho)) < 1e-3
assert 1.6 < ratio < 2

# Closed barrier-top formula against the numerical potential
uh, gamma_h, sh = local_gate(N_halo, Vg)
um, gamma_m, sm = local_gate(N_mid, Vg)
Delta = um - uh


def top_formula(Vd):
    A = u_contact + Vd - uh - Delta / 2 * np.exp(-w / lam)
    assert A * np.exp(-w / lam) < Delta / 2
    return uh + 2 * np.sqrt(A * Delta / 2 * np.exp(-w / lam))


halo_D = x >= L - w
top_S0, top_S1 = u0[in_source].min(), u1[in_source].min()
top_D0, top_D1 = u0[halo_D].min(), u1[halo_D].min()
assert abs(top_D0 - top_formula(0)) < 1e-3
assert abs(top_D1 - top_formula(Vhigh)) < 1e-3
assert abs(top_S1 - top_S0) < 1e-6

# Controls: no halos, and a halo at the source only
ratio_uniform = prefactor_ratio(mask=np.zeros(len(x), bool))
ratio_source_only = prefactor_ratio(mask=in_source)
assert ratio_uniform < 1.10
assert ratio_source_only < 1.05

# Gate equivalent of the drain-induced increase
dv = 1e-3
m = 2 * dv / (VT * np.log(resistance(potential(0, Vg - dv))
                          / resistance(potential(0, Vg + dv))))
shift = brentq(lambda d: np.log(resistance(potential(0, Vg + d))
                                / resistance(u1)), 0, 0.08)
shift_formula = m * VT * np.log(ratio)
assert abs(shift / shift_formula - 1) < 0.03   # slope varies slightly with Vg
m_halo = 1 + gamma_h / (2 * sh)
m_halo_fd = 2 * dv / (local_gate(N_halo, Vg + dv)[0]
                      - local_gate(N_halo, Vg - dv)[0])
assert abs(m_halo / m_halo_fd - 1) < 1e-4

# Source current for 1 micrometre width
field_h, field_m = [g * Cox * s / eps_si for g, s in
                    ((gamma_h, sh), (gamma_m, sm))]       # V/m
thickness = VT / field_h
D = mobility * 1e-4 * VT


def source_current(u, Vd):
    return (q * 1e-6 * thickness * D * ni * 1e6 * -np.expm1(-Vd / VT)
            / (resistance(u) * 1e-9))


I_low, I_high = source_current(ulow, Vlow), source_current(u1, Vhigh)

# Sizes of neglected effects
# Position-dependent lambda: the solver keeps u' continuous where the depletion
# depth changes. Gauss's law makes lambda^2 u' continuous, which gives 1.77.
# Junction tunnelling: the direct-gap formula with an assumed mass is no bound
# for silicon, where common parameter sets give about 0.1 to 400 pA per um.
depth_h, depth_m = [2 * eps_si * s**2 / (eps_si * f) * 1e9 for s, f in
                    ((sh, field_h), (sm, field_m))]       # nm
lam_h, lam_m = [np.sqrt(eps_si / eps_ox * tox * d) for d in (depth_h, depth_m)]
ratio_lam = prefactor_ratio(decay=np.where(in_halo, lam_h, lam_m))
ratio_lam_h, ratio_lam_m = prefactor_ratio(lam_h), prefactor_ratio(lam_m)
ratio_thick = prefactor_ratio(weight=np.where(in_halo, 1, field_m / field_h))
airy = -ai_zeros(1)[0][0]
level_h, level_m = [airy * (hbar**2 / (2 * 0.916 * m0))**(1 / 3)
                    * (q * f)**(2 / 3) / q for f in (field_h, field_m)]
ratio_quantum = prefactor_ratio(
    weight=np.where(in_halo, np.exp((level_h - level_m) / VT), 1))
m_t = 0.19 * m0
mfp = 2 * D / np.sqrt(2 * sc.k * T / (np.pi * m_t)) * 1e9
ratio_mfp = ((resistance(u0) + mfp * (np.exp(-top_S0 / VT) + np.exp(-top_D0 / VT)))
             / (resistance(u1) + mfp * (np.exp(-top_S1 / VT) + np.exp(-top_D1 / VT))))
curvature = (top_S0 - uh) / (lam * 1e-9)**2
tunnel_top = (hbar * np.sqrt(q * curvature / m_t) / (sc.k * T))**2 / 24
mobile = (ni * np.exp(um / VT) * VT / field_m * 1e9) / (N_mid * depth_m)
V_junction = VT * np.log(N_halo / ni) + u_contact + Vhigh
F_junction = np.sqrt(2 * q * N_halo * 1e6 * V_junction / eps_si)
gap, m_tunnel = 1.12 * q, 0.2 * m0
J_tunnel = (np.sqrt(2 * m_tunnel) * q**3 * F_junction * V_junction
            / (4 * np.pi**3 * hbar**2 * np.sqrt(gap))
            * np.exp(-4 * np.sqrt(2 * m_tunnel) * gap**1.5
                     / (3 * q * F_junction * hbar)))
I_tunnel = J_tunnel * 1e-6 * 50e-9
F_lateral = np.maximum(np.gradient(u1, x)[half:] * 1e7, 1.0)  # V/cm
ionization = trapezoid(7e5 * np.exp(-1.2e6 / F_lateral), x[half:] * 1e-7)

print(f"T = {T:.0f} K, VT = {VT*1e3:.3f} mV")
print(f"VT ln2 (limit, m = 1) = {VT*np.log(2)*1e3:.2f} mV")
print(f"L, halo width, lambda, oxide = {L:.0f}, {w:.0f}, {lam:.0f}, {tox:.0f} nm")
print(f"doping middle, halo, contact = {N_mid:.0e}, {N_halo:.0e}, {N_contact:.0e} cm^-3")
print(f"ni = {ni:.0e} cm^-3, mobility = {mobility:.0f} cm2/Vs")
print(f"Vg, low Vd, high Vd = {Vg:.2f}, {Vlow:.2f}, {Vhigh:.2f} V")
print(f"body coefficient middle, halo = {gamma_m:.3f}, {gamma_h:.3f} V^0.5")
print(f"local u middle, halo, difference = {um:.4f}, {uh:.4f}, {Delta:.4f} V")
print(f"contact u at source = {u_contact:.4f} V")
print(f"source top u, Vd = 0 and high = {top_S0:.4f}, {top_S1:.4f} V")
print(f"drain top u, Vd = 0 and high = {top_D0:.4f}, {top_D1:.4f} V")
print(f"formula drain top u, same biases = {top_formula(0):.4f}, {top_formula(Vhigh):.4f} V")
print(f"drain barrier lowering = {(top_D1-top_D0)*1e3:.1f} mV = {(top_D1-top_D0)/VT:.2f} VT")
print(f"half resistances RS, RD at Vd = 0: {RS0:.4f}, {RD0:.4f} nm")
print(f"half resistances RS, RD at high Vd: {RS1:.4f}, {RD1:.4f} nm")
print(f"rho = {rho:.4f}, prefactor ratio = {ratio:.4f}")
print(f"ideal two-barrier / one-barrier test ratio = {ideal_ratio:.4f}")
print(f"largest relative error of current law = {max(flux_errors):.1e}")
print(f"control ratio: no halo {ratio_uniform:.4f}, source halo only {ratio_source_only:.4f}")
print(f"source current at low, high Vd = {I_low*1e12:.2f}, {I_high*1e12:.2f} pA per um width")
print(f"raw current ratio high/low = {I_high/I_low:.4f}")
print(f"factor 1-exp(-Vd/VT) at low Vd = {-np.expm1(-Vlow/VT):.4f}")
print(f"slope factor m device, local halo = {m:.4f}, {m_halo:.4f}")
print(f"subthreshold swing = {m*VT*np.log(10)*1e3:.2f} mV/decade")
print(f"equivalent gate shift, root search = {shift*1e3:.2f} mV")
print(f"equivalent gate shift, m VT ln(ratio) = {shift_formula*1e3:.2f} mV")
print(f"equivalent gate shift, limit m VT ln2 = {m*VT*np.log(2)*1e3:.2f} mV")
print("Neglected effects (estimates):")
print(f"lambda from local depletion: halo {lam_h:.1f}, middle {lam_m:.1f} nm")
print(f"ratio with uniform halo lambda, middle lambda = {ratio_lam_h:.3f}, {ratio_lam_m:.3f}")
print(f"ratio with position-dependent lambda, u' kept continuous = {ratio_lam:.3f}")
print(f"ratio with local sheet thickness = {ratio_thick:.3f}")
print(f"confinement level, isolated halo and middle = {level_h*1e3:.0f}, {level_m*1e3:.0f} meV")
print(f"ratio with confinement difference = {ratio_quantum:.3f}")
print(f"mean free path = {mfp:.1f} nm, ratio with it = {ratio_mfp:.3f}")
print(f"tunnelling correction at source barrier top = {tunnel_top*100:.2f} %")
print(f"mobile/depletion charge in middle = {mobile*100:.3f} %")
print(f"drain-halo junction field = {F_junction*1e-8:.2f} MV/cm")
print(f"junction tunnelling, direct-gap formula (unreliable for silicon) = {I_tunnel*1e12:.2e} pA per um width")
print(f"peak lateral field at drain = {F_lateral.max()*1e-6:.2f} MV/cm")
print(f"local-field ionization integral = {ionization:.3f} pairs per electron")

assert 1.2 < min(ratio_lam, ratio_lam_h, ratio_lam_m)
assert max(ratio_lam, ratio_lam_h, ratio_lam_m, ratio_thick,
           ratio_quantum, ratio_mfp) < 2
assert mobile < 0.05 and I_tunnel < 0.05 * I_high
print("all assertions hold")
```

It prints:

```
T = 300 K, VT = 25.852 mV
VT ln2 (limit, m = 1) = 17.92 mV
L, halo width, lambda, oxide = 500, 50, 15, 2 nm
doping middle, halo, contact = 2e+17, 2e+18, 1e+20 cm^-3
ni = 1e+10 cm^-3, mobility = 200 cm2/Vs
Vg, low Vd, high Vd = 0.50, 0.05, 1.20 V
body coefficient middle, halo = 0.149, 0.472 V^0.5
local u middle, halo, difference = 0.3664, 0.1278, 0.2386 V
contact u at source = 0.5953 V
source top u, Vd = 0 and high = 0.2166, 0.2166 V
drain top u, Vd = 0 and high = 0.2166, 0.2960 V
formula drain top u, same biases = 0.2166, 0.2961 V
drain barrier lowering = 79.4 mV = 3.07 VT
half resistances RS, RD at Vd = 0: 0.0047, 0.0047 nm
half resistances RS, RD at high Vd: 0.0047, 0.0003 nm
rho = 0.0670, prefactor ratio = 1.8745
ideal two-barrier / one-barrier test ratio = 1.9994
largest relative error of current law = 4.1e-04
control ratio: no halo 1.0705, source halo only 1.0040
source current at low, high Vd = 34.29, 68.46 pA per um width
raw current ratio high/low = 1.9967
factor 1-exp(-Vd/VT) at low Vd = 0.8554
slope factor m device, local halo = 1.3773, 1.2992
subthreshold swing = 81.99 mV/decade
equivalent gate shift, root search = 22.41 mV
equivalent gate shift, m VT ln(ratio) = 22.37 mV
equivalent gate shift, limit m VT ln2 = 24.68 mV
Neglected effects (estimates):
lambda from local depletion: halo 11.0, middle 20.8 nm
ratio with uniform halo lambda, middle lambda = 1.741, 1.747
ratio with position-dependent lambda, u' kept continuous = 1.693
ratio with local sheet thickness = 1.917
confinement level, isolated halo and middle = 127, 64 meV
ratio with confinement difference = 1.938
mean free path = 8.4 nm, ratio with it = 1.885
tunnelling correction at source barrier top = 0.99 %
mobile/depletion charge in middle = 0.116 %
drain-halo junction field = 1.19 MV/cm
junction tunnelling, direct-gap formula (unreliable for silicon) = 3.54e-03 pA per um width
peak lateral field at drain = 1.11 MV/cm
local-field ionization integral = 0.197 pairs per electron
all assertions hold
```
